# Choosing the hopping cutoff for effective masses of s-like bands

## A chain with two hoppings

Take one s-like state per site on a chain of spacing $a$, with hopping $t_1$ to each nearest neighbour and $t_2$ to each second neighbour. The band is

$$E(k)=\varepsilon_0+2t_1\cos ka+2t_2\cos 2ka .$$

Near $k=0$, $\cos x\approx1-x^2/2$, so the term in $k^2$ is $-(t_1+4t_2)a^2k^2$. Setting it equal to $\hbar^2k^2/2m$ gives

$$\frac{\hbar^2}{m}=-2a^2(t_1+4t_2).$$

The second neighbour enters with weight 4, the square of its distance in units of $a$. If $t_2=0.1\,t_1$, dropping it removes $0.4/1.4=29\%$ of the inverse mass. If instead $t_1<0$ and $0<4t_2<|t_1|$, dropping it makes the mass too light.

A program that builds Wannier functions may let the user discard hoppings beyond a cutoff $R_c$. This guide derives what that setting does to the mass at $\Gamma$, and how to choose it.

## The moment formula and its error

Consider one band, separated from all others at every $k$, on a periodic lattice. Its energy is then analytic in $k$ for the short-range Hamiltonians treated here. With $N$ mesh points $k$, define

$$|w_R\rangle=\frac1{\sqrt N}\sum_k e^{-ik\cdot R}e^{i\phi_k}|\psi_k\rangle ,$$

where the phases $\phi_k$ are free. Since $\langle\psi_k|H|\psi_{k'}\rangle=E(k)\delta_{kk'}$, the phases cancel in

$$t(R)=\langle w_0|H|w_R\rangle=\frac1N\sum_kE(k)e^{-ik\cdot R}.$$

The hoppings of a single band therefore do not depend on the choice of phases. On a dense mesh the inverse series is $E(k)=\sum_Rt(R)e^{ik\cdot R}$. Each derivative with respect to $k_a$ brings down $iR_a$, and two of them give $-R_aR_b$. With the inverse mass defined by the curvature at a stationary point,

$$\left(\frac1m\right)_{ab}=\frac1{\hbar^2}\frac{\partial^2E}{\partial k_a\partial k_b}\bigg|_0=-\frac1{\hbar^2}\sum_RR_aR_b\,t(R).$$

Keeping $|R|\le R_c$ and subtracting the full sum leaves the error

$$\delta_{ab}=+\frac1{\hbar^2}\sum_{|R|>R_c}R_aR_b\,t(R),\qquad
|\mathrm{tr}\,\delta|\le\frac1{\hbar^2}\sum_{|R|>R_c}R^2|t(R)|.$$

The size of a discarded hopping is thus not the quantity to watch. Its size times $R^2$, summed over all equivalent neighbours, is.

If several bands are wannierized together, $t(R)$ becomes a matrix and its second moment is not the whole answer. Write $H(k)=H_0+k_aH_a+\tfrac12k_ak_bH_{ab}$, with repeated indices summed. Second-order perturbation theory for a nondegenerate state $n$ gives

$$\hbar^2\left(\frac1m\right)_{ab}=\langle n|H_{ab}|n\rangle+2\,\mathrm{Re}\sum_{j\ne n}\frac{\langle n|H_a|j\rangle\langle j|H_b|n\rangle}{E_n-E_j}.$$

The last term comes from first moments between different bands. What follows concerns the single-band case.

## Why an s-like band has long hoppings

Put one s orbital at energy $\Delta$ in each cell, and one p orbital at energy 0 in the middle of each bond $d_b$. The two lobes of the p orbital have opposite signs, so it couples by $+V_b$ to one end of the bond and by $-V_b$ to the other. For Bloch sums the coupling is $g_b=V_b(1-e^{-ik\cdot d_b})$, with

$$|g_b|^2=2V_b^2(1-\cos k\cdot d_b)=4V_b^2\sin^2(k\cdot d_b/2).$$

The amplitudes obey $(E-\Delta)c_s=\sum_bg_bc_b$ and $Ec_b=g_b^*c_s$. Eliminating $c_b$ gives $E(E-\Delta)=\sum_b|g_b|^2$, whose upper root is

$$E(k)=\frac\Delta2+\sqrt{\frac{\Delta^2}4+4\sum_bV_b^2\sin^2\frac{k\cdot d_b}2}.$$

At $\Gamma$ the coupling vanishes and the state is purely s. For small $k$ the sum under the root becomes $\sum_bV_b^2(k\cdot d_b)^2$. Dividing it by $2\times\Delta/2$ expands the root, so

$$\hbar^2\left(\frac1m\right)_{ab}=\frac2\Delta\sum_cV_c^2\,d_{c,a}d_{c,b}.$$

The orbitals couple only to adjacent ones, yet the Wannier hoppings of the upper band extend further, because the square root contains every harmonic. Their sign follows from

$$\sqrt A=\int_0^\infty\frac{1-e^{-sA}}{2\sqrt\pi\,s^{3/2}}\,ds .$$

Both sides vanish at $A=0$, and both have derivative $1/(2\sqrt A)$. Here $A=\Delta^2/4+\sum_b2V_b^2(1-\cos k\cdot d_b)$, so $e^{-sA}$ is a positive constant times a product of factors $e^{2sV_b^2\cos k\cdot d_b}$. Expanded in powers of $\cos\theta=(e^{i\theta}+e^{-i\theta})/2$, these have only positive Fourier coefficients. The minus sign in the integral then makes $t(R)<0$ for every $R\ne0$ that the bonds can reach. In this model, therefore, each shell adds to the inverse mass, and a cutoff makes the mass too heavy.

## A scale for the cutoff

Suppose first that the mass is isotropic and that the hoppings vary slowly from cell to cell. Then $\sum_bV_b^2(k\cdot d_b)^2=\Delta\hbar^2k^2/2m$, and the root becomes $v\sqrt{\kappa^2+k^2}$ with

$$v^2=\frac{\Delta\hbar^2}{2m},\qquad v\kappa=\frac\Delta2,\qquad \kappa=\frac1\hbar\sqrt{\frac{m\Delta}2}.$$

To find the hoppings, apply the integral for $\sqrt A$ with $A=\kappa^2+k^2$. The Fourier transform of $e^{-sk^2}$ is $(4\pi s)^{-3/2}e^{-R^2/4s}$, so for $R\ne0$ the kernel of $\sqrt{\kappa^2+k^2}$ is

$$f(R)=-\frac1{16\pi^2}\int_0^\infty\frac{ds}{s^3}\,e^{-s\kappa^2-R^2/4s}=-\frac{\kappa^2K_2(\kappa R)}{2\pi^2R^2}.$$

The last step uses the integral form of the modified Bessel function, $K_2(x)=\tfrac12(x/2)^2\int_0^\infty\tau^{-3}e^{-\tau-x^2/4\tau}d\tau$, with $\tau=s\kappa^2$.

A hopping is $v f(R)$ times the cell volume, and that volume cancels when the sum over cells becomes an integral. Averaging over directions replaces $R_x^2$ by $R^2/3$. The part of $\hbar^2/m$ beyond $R_c$ is

$$\frac13\int_{R_c}^\infty4\pi R^4\,\frac{v\kappa^2K_2(\kappa R)}{2\pi^2R^2}\,dR=\frac v\kappa\,\frac2{3\pi}\int_{\kappa R_c}^\infty y^2K_2(y)\,dy .$$

Since $v/\kappa=v^2/(v\kappa)=\hbar^2/m$, the missing fraction of the inverse mass is

$$F(x)=\frac2{3\pi}\int_x^\infty y^2K_2(y)\,dy,\qquad x=\kappa R_c .$$

To see that $F(0)=1$, insert the integral form of $K_2$ and do the $y$ integral first: $\int_0^\infty y^4e^{-y^2/4\tau}dy=12\sqrt\pi\,\tau^{5/2}$. What remains is $\tfrac{12\sqrt\pi}8\int_0^\infty\tau^{-1/2}e^{-\tau}d\tau=3\pi/2$.

Two limits show how the cutoff acts:

- For $x\ll1$, $K_2\approx2/y^2$ and $F\approx1-4x/3\pi$. A cutoff well inside the decay length loses nearly the whole inverse mass.
- For $x\gg1$, $K_2\approx\sqrt{\pi/2y}\,e^{-y}$ and $F\approx0.27\,x^{3/2}e^{-x}$. The error falls exponentially, but the factor $x^{3/2}$ delays the fall. The first correction multiplies this by $1+27/(8x)$, still about 1.5 at $x=7$, so the integral is preferable in practice.

At fixed mass, a smaller gap lowers $\kappa$ and requires a longer cutoff.

## A worked case

Use a hexagonal lattice with in-plane spacing $d=0.31$ nm and layer spacing $c=0.25$ nm. The lattice vectors are $a_1=(d,0,0)$, $a_2=(-d/2,\sqrt3d/2,0)$ and $a_3=(0,0,c)$. The bonds are $a_1$, $a_2$, $a_1+a_2$ with $V=2.3$ eV, and $a_3$ with $V_z=3.4$ eV. The gap is $\Delta=6$ eV.

The squared $x$ components of the in-plane bonds add to $d^2(1+\tfrac14+\tfrac14)=\tfrac32d^2$. Hence

$$\frac{\hbar^2}{m_{xx}}=\frac{3V^2d^2}\Delta=\frac{3(5.29)(0.0961)}6=0.254\ \text{eV nm}^2,$$

$$\frac{\hbar^2}{m_{zz}}=\frac{2V_z^2c^2}\Delta=\frac{2(11.56)(0.0625)}6=0.241\ \text{eV nm}^2.$$

With $\hbar^2/m_e=0.0762$ eV nm², the masses are $m_{xx}=m_{yy}=0.300\,m_e$ ($2.73\times10^{-31}$ kg) and $m_{zz}=0.316\,m_e$.

The hoppings come from diagonalizing the $5\times5$ Bloch matrix on a $41^3$ mesh and taking a discrete Fourier transform. The nearest ones are $-0.364$ eV in plane and $-0.750$ eV along the axis. The six in-plane neighbours have $\sum x^2=3d^2$, so alone they give

$$\frac{m_e}{m_{xx}}=\frac{3(0.0961)(0.364)}{0.0762}=1.38,$$

against the full value 3.34. A nearest-neighbour cutoff thus loses 59% of the inverse mass and returns $0.726\,m_e$.

The next table gives the missing part of $1/m_{xx}$ and $1/m_{zz}$, relative to the full values. The last column is $F(\kappa R_c)$, with $\kappa=3.47$ nm$^{-1}$ from the geometric mean mass.

| $R_c$ (nm) | neighbours | $xx$ (%) | $zz$ (%) | $F$ (%) |
|---|---|---|---|---|
| 0.35 | 8 | 58.7 | 61.1 | 53.4 |
| 0.70 | 70 | 27.3 | 28.0 | 24.4 |
| 1.10 | 242 | 12.0 | 10.3 | 8.9 |
| 1.60 | 810 | 3.0 | 2.5 | 2.3 |
| 2.10 | 1894 | 0.70 | 0.59 | 0.54 |
| 2.60 | 3548 | 0.17 | 0.15 | 0.12 |

An error below 1% in all diagonal components needs $R_c=1.98$ nm, or $\kappa R_c=6.9$. Halving the gap while holding the masses fixed raises this to 2.75 nm. The ratio is 1.39, close to the $\sqrt2$ expected from $\kappa$.

The estimate $F$ is too small throughout the table, by 8 to 26% of the missing part. The spacing is comparable with the decay length $1/\kappa=0.29$ nm, so the continuum limit is being stretched. One cause can be derived. Along the axis, the root in $E(k)$ vanishes at $k_z=i\kappa_z$ where $4V_z^2\sinh^2(\kappa_zc/2)=\Delta^2/4$, so

$$\kappa_z=\frac2c\,\mathrm{arcsinh}\frac\Delta{4V_z}=3.42\ \text{nm}^{-1}.$$

The continuum formula with $m_{zz}$ gives 3.53 nm$^{-1}$. Since $\mathrm{arcsinh}\,u<u$, the lattice hoppings decay more slowly. The value 3.47 nm$^{-1}$ used in $F$ is also larger than $\kappa_z$, so $F$ falls too fast along the axis. At 2.1 nm this is a factor of about 1.1 in the exponential. The effect is larger in the plane. Along $x$ the root vanishes where $4V^2[\sinh^2(\kappa_xd/2)+2\sinh^2(\kappa_xd/4)]=\Delta^2/4$, which gives $\kappa_x=3.32$ nm$^{-1}$ and a factor of about 1.35 at 2.1 nm. These decay rates are not a full account of the differences in the table, which also vary from shell to shell.

## Discarding hoppings by size

One could instead drop hoppings below an energy threshold. The hopping to cell $(2,1,3)$ is only $-0.56$ meV. Its distance satisfies $R^2=3d^2+9c^2=0.851$ nm², and symmetry gives 12 such neighbours. Their share of $\mathrm{tr}(1/m)$, in units of $1/m_e$, is

$$\frac{12(0.851)(0.000563)}{0.0762}=0.075$$

out of $2(3.336)+3.161=9.83$, or 0.8%. A threshold of 1 meV would remove this shell together with many other small hoppings. Their shares add because they all have the same sign here, and the total loss is about 17% of the trace.

## The mesh is a separate setting

A finite mesh does not simply drop distant hoppings. Inserting the full series into the mesh average gives

$$t_N(R)=\sum_Lt(R+L),$$

where $L$ runs over the vectors of the $N\times N\times N$ supercell, because the mesh cannot distinguish $R$ from $R+L$. Distant hoppings are folded back and weighted with the wrong $R_aR_b$.

With cell indices centred on zero, the moments over all stored cells give $m_e/m_{xx}=3.410$, 3.380, 3.337 and 3.336 for $N=7$, 11, 21 and 41. The last refinement changes the value by 0.04%. On the coarsest mesh this $xx$ component is 2.2% too high, whereas a distance cutoff always makes it too low in this model. Other components need not err in the same direction: on the same mesh $yy$ and $zz$ are 5.5% and 6.2% too low and the trace is 3.1% too low, so the oblique box also breaks the equality of $xx$ and $yy$.

The reason for the sign is geometric. On the $N=7$ mesh the cell $(4,2)$, with $x=(4-1)d=3d$, is stored as $(-3,2)$, with $x=-4d$. Folding into an oblique box can therefore lengthen a displacement. As all hoppings are negative, a net excess requires such lengthened terms to outweigh the shortened ones. Assigning each hopping to its shortest equivalent vector prevents lengthening; in this model the trace of the inverse mass can then only be too small.

## Choosing the settings

For an isolated s-like band whose mass comes mainly from coupling to states a gap $\Delta$ below:

1. Estimate the decay length from a rough mass and gap:
$$\frac1\kappa=\frac{0.39\ \text{nm}}{\sqrt{(m/m_e)(\Delta/\text{eV})}} .$$
2. Start with $R_c\approx7/\kappa$ for a 1% error. The two gaps above needed 6.9 and 6.7. This start assumes near isotropy, spacings no larger than about $1/\kappa$, and no close approach to another band anywhere in the zone, since the smallest gap at any $k$ can set the decay. If the example is given an extra flat level at 10 eV, coupled by 0.5 eV to the s orbital, the band stays isolated (smallest direct gap above it 0.84 eV) and $m$ and $\kappa$ barely change. The narrow avoided crossing can nevertheless make the hoppings decay more slowly than $\kappa$ suggests, so $R_c=7/\kappa$ can no longer be relied on for a 1% error.
3. Choose a mesh whose supercell holds a sphere of radius $R_c$, then refine it with the cutoff removed until the mass settles.
4. Plot the partial moment against $R_c$. Look at several shells, since hoppings of mixed sign can make one flat stretch misleading.
5. If only the mass is needed, keep every hopping or differentiate the untruncated band.

When a transport model must have short hoppings, refit them instead of cutting them. In the example, nearest-neighbour hoppings that reproduce both masses are $-0.254/(3d^2)=-0.88$ eV in plane and $-0.241/(2c^2)=-1.93$ eV along the axis. The price is paid at higher energies in the same band. The refitted width is $4[0.88(9/4)+1.93]\approx15.6$ eV, where $9/4$ is the largest sum of the three in-plane $\sin^2$ terms. The original width is about 7.1 eV. The refit serves electrons near $\Gamma$, not the whole band.

## What the model leaves out

The parameters lie in the rough regime of AlN: a gap near 6 eV, a conduction mass near $0.3\,m_e$ and a cation spacing near 0.31 nm. The couplings were chosen to give that mass, so it is not a prediction. The lattice is not wurtzite, and in real AlN the lowest conduction band is not isolated from higher ones. The single-band assumption then fails; the multiband formula is needed, and its effect is not sized here. In an amorphous film $k$ itself is no longer a good label, and the mass tensor loses its strict meaning.

Other omissions can be sized for these parameters. A direct s–s hopping of $-0.1$ eV on every bond adds $3(0.1)d^2=0.029$ eV nm² to $\hbar^2/m_{xx}$ and lowers $m_{xx}$ by 10%. A gap smaller by 0.1 eV at fixed couplings lowers it by 1.7%, because $m\propto\Delta$.

Away from $\Gamma$ the mass $\hbar^2k/(dE/dk)$ grows. For $k$ along $x$, expanding the band to the next order gives a relative rise $2\varepsilon/\Delta+(kd)^2/8$, where $\varepsilon$ is the energy above the edge. At $\varepsilon=\tfrac32k_BT=0.039$ eV (300 K) the rise is 1.7%. At $10^{19}$ cm$^{-3}$ and zero temperature, with $k=(3\pi^2n)^{1/3}$ and $\varepsilon=0.056$ eV, it is 2.4%. At 300 K this density is only partly degenerate: the Fermi level lies about 0.043 eV above the edge and the mean electron energy is about 0.054 eV.

The lattice also responds to the electron. In units where $\hbar$, $m$ and the optical phonon frequency $\omega$ are 1, the Fröhlich model has squared coupling $2\sqrt2\pi\alpha/q^2$ per unit volume. The second-order energy is

$$\Delta E(p)=-\frac{\sqrt2\alpha}\pi\int_0^\infty dq\left\langle\frac1{1+q^2/2-p\cdot q}\right\rangle ,$$

with the average over directions of $q$. Its $p^2$ term contains $\tfrac13\int_0^\infty q^2(1+q^2/2)^{-3}dq=\sqrt2\pi/24$, and so equals $-\alpha p^2/12$. Added to $p^2/2$, this gives $m^*=m/(1-\alpha/6)$. Here $\alpha=(1/\epsilon_\infty-1/\epsilon_0)\sqrt{(13.6\ \text{eV})(m/m_e)/\hbar\omega}$. Rough values $\epsilon_\infty=4.5$, $\epsilon_0=9$ and $\hbar\omega=0.11$ eV give $\alpha=0.68$ and, from this second-order formula, a mass 13% heavier.

For this example, then, a 1% cutoff error is already well below the uncertainty from direct hopping and phonons. A nearest-neighbour cutoff, which more than doubles the mass, is not.

Numbers in the example were calculated in double precision.
